# Carbon Thickness on a Mirror from a Photoelectron Intensity Ratio: test program

```python
"""Carbon overlayer thickness from a photoelectron intensity ratio.

Result under test:
    r = (1 - exp(-d/(Lo c))) * exp(d/(Ls c)),   r = R/R0
has one root d for each r > 0; if Lo = Ls = L it is d = L c ln(1 + r).
d  : carbon thickness (nm);  c : cosine of emission angle from the normal
Lo : attenuation length in carbon of carbon-line electrons (nm)
Ls : attenuation length in carbon of substrate-line electrons (nm)
R  : carbon/substrate intensity ratio;  R0 : thick carbon/bare mirror ratio
Reduced variables: x = d/(Lo c), k = Lo/Ls.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.special import expn


def reduced_ratio(x, k):
    return np.exp(k * x) * (-np.expm1(-x))


def newton_path(r, k):
    """Newton iterates for x, started at the lower end of the bracket."""
    path = [min(1.0, 1.0 / k) * np.log1p(r)]
    for _ in range(100):
        x = path[-1]
        g = k * x + np.log(-np.expm1(-x)) - np.log(r)
        step = -g / (k + 1.0 / np.expm1(x))
        path.append(x + step)
        if abs(step) < 1e-12 * x:
            return np.array(path)
    raise RuntimeError("Newton iteration did not converge")


def thickness(r, Lo, Ls, c):
    return Lo * c * newton_path(r, Lo / Ls)[-1]


def search_root(r, k):
    return brentq(lambda x: reduced_ratio(x, k) - r, 0.0, 50.0,
                  xtol=1e-13, rtol=1e-13, maxiter=500)


# --- Test: build the signals from thin sheets, each removing h/(L c) ---
def sheet_signal(layers, c, h=0.001):
    """layers from the top down: (thickness, attenuation length, source)."""
    passed, source = [], []
    for size, length, strength in layers:
        n = int(round(size / h))
        passed.append(np.full(n, 1.0 - h / (length * c)))
        source.append(np.full(n, strength * h))
    passed, source = np.concatenate(passed), np.concatenate(source)
    above = np.concatenate(([1.0], np.cumprod(passed)[:-1]))
    return np.sum(source * above)


for d_true, degrees, Lo, Ls in [(2.0, 30, 3.0, 2.7), (1.0, 0, 3.0, 3.0),
                                (4.0, 60, 2.0, 3.5)]:
    c = np.cos(np.radians(degrees))
    cap = (2.5, 1.5, 4.0)
    film = sheet_signal([(d_true, Lo, 1.7)], c)
    thick = sheet_signal([(25 * Lo * c, Lo, 1.7)], c)
    covered = sheet_signal([(d_true, Ls, 0.0), cap], c)
    bare = sheet_signal([cap], c)
    r_sheet = (film / covered) / (thick / bare)
    # The sheet sums carry a first-order error in the sheet width.
    formula = reduced_ratio(d_true / (Lo * c), Lo / Ls)
    assert abs(r_sheet / formula - 1) < 2e-3
    assert abs(thickness(r_sheet, Lo, Ls, c) - d_true) < 3e-3
    logarithmic = Lo * c * np.log1p(r_sheet)
    if Lo == Ls:
        assert abs(logarithmic - d_true) < 3e-3
    else:
        assert abs(logarithmic - d_true) > 0.03

# --- Test: uniqueness, bracket, monotone Newton path, sensitivity ---
rng = np.random.default_rng(4)
for _ in range(200):
    k = rng.uniform(0.3, 3.0)
    r = 10 ** rng.uniform(-3, 3)
    assert np.all(np.diff(reduced_ratio(np.linspace(0, 20, 400), k)) > 0)
    root = search_root(r, k)
    path = newton_path(r, k)
    assert abs(path[-1] - root) < 1e-9
    assert np.all(np.diff(path) > -1e-11)
    ends = np.log1p(r) * np.array([min(1, 1 / k), max(1, 1 / k)])
    assert ends[0] - 1e-10 <= root <= ends[1] + 1e-10
    e = 1e-4
    slope = (search_root(r * np.exp(e), k)
             - search_root(r * np.exp(-e), k)) / (2 * e)
    assert abs(slope * (k + 1 / np.expm1(root)) - 1) < 1e-5

# --- Test: special closed forms, limits, first order about k = 1 ---
for r in [0.1, 1.2, 8.0]:
    assert abs(search_root(r, 2.0)
               - np.log((1 + np.sqrt(1 + 4 * r)) / 2)) < 1e-10
    assert abs(search_root(r, 0.5) - 2 * np.arcsinh(r / 2)) < 1e-10
    e = 1e-4
    slope = (search_root(r, 1 + e) - search_root(r, 1 - e)) / (2 * e)
    assert abs(slope + r * np.log1p(r) / (1 + r)) < 1e-6
for k in [0.7, 1.4]:
    assert abs(search_root(1e-4, k) / 1e-4 - 1) < 1e-3
    assert abs(search_root(1e6, k) - np.log(1e6) / k) < 1e-3

# --- Test: k = 4/5, r = 1 leads to a quintic with Galois group S5 ---
w = sp.symbols("w")
quintic = w**5 - w - 1
w_root = np.exp(search_root(1.0, 0.8) / 5)
assert abs(w_root**5 - w_root - 1) < 1e-10


def factor_degrees(prime):
    factors = sp.Poly(quintic, w, modulus=prime).factor_list()[1]
    return sorted(f.degree() for f, power in factors for _ in range(power))


assert factor_degrees(5) == [5]
assert factor_degrees(2) == [2, 3]

# --- Worked example: carbon on a ruthenium-capped mirror ---
# Ru 3d3/2 lies under C 1s, even when Ru 3p is the substrate line. R is
# taken to have that part subtracted from its carbon signal; left in, it
# would make the film read roughly 3.4 nm instead of 1.93 nm.
photon, bind_C, bind_Ru = 1487.0, 285.0, 460.0   # eV, rough
Lo, Ls = 3.0, 2.7                                # nm, rough
angle = 30.0                                     # degrees
R, R0 = 0.60, 0.50                               # chosen ratios
c = np.cos(np.radians(angle))
r, k = R / R0, Lo / Ls
path = Lo * c * newton_path(r, k)
d = path[-1]
log_o, log_s = Lo * c * np.log1p(r), Ls * c * np.log1p(r)
log_mean = 0.5 * (log_o + log_s)
first_order = log_o * (1 - (k - 1) * r / (1 + r))
assert abs(first_order - d) < (k - 1) ** 2 * d
energy_C, energy_Ru = photon - bind_C, photon - bind_Ru
Ls_scaled = Lo * (energy_Ru / energy_C) ** 0.75
x = d / (Lo * c)
relative_sensitivity = 1 / (k + 1 / np.expm1(x)) / x

print(f"photon energy (rough): {photon:.0f} eV")
print(f"C 1s, Ru 3p binding (rough): {bind_C:.0f}, {bind_Ru:.0f} eV")
print(f"C 1s, Ru 3p kinetic: {energy_C:.0f}, {energy_Ru:.0f} eV")
print(f"Lo, Ls in carbon (rough): {Lo:.1f}, {Ls:.1f} nm")
print(f"Ls if length scales as energy^0.75: {Ls_scaled:.2f} nm")
print(f"emission angle: {angle:.0f} deg, cosine {c:.4f}")
print(f"R, R0, r = R/R0: {R:.2f}, {R0:.2f}, {r:.3f}")
print(f"k = Lo/Ls: {k:.4f};  ln(1+r): {np.log1p(r):.4f}")
print(f"bracket for d: {log_s:.4f} to {log_o:.4f} nm")
for i, value in enumerate(path[:5]):
    print(f"Newton iterate {i}: {value:.6f} nm")
print(f"thickness d: {d:.3f} nm = {10 * d:.2f} angstrom")
print(f"reduced thickness x: {x:.4f}")
print(f"carbon factor 1-exp(-d/(Lo c)): {-np.expm1(-x):.4f}")
print(f"substrate factor exp(-d/(Ls c)): {np.exp(-k * x):.4f}")
for name, value in [("Lo", log_o), ("Ls", log_s), ("mean L", log_mean)]:
    print(f"log formula with {name}: {value:.3f} nm, "
          f"error {100 * (value / d - 1):+.1f} %")
print(f"first-order corrected formula: {first_order:.3f} nm")
print(f"relative change of d per relative change of R: "
      f"{relative_sensitivity:.3f}")
for r_other in [0.1, 10.0]:
    exact = thickness(r_other, Lo, Ls, c)
    errors = [100 * (L * c * np.log1p(r_other) / exact - 1)
              for L in (Lo, Ls)]
    print(f"r={r_other:.1f}: d={exact:.3f} nm, log errors with Lo, Ls: "
          f"{errors[0]:+.1f}, {errors[1]:+.1f} %")
print(f"k=4/5, r=1: w = exp(x/5) = {w_root:.6f}")


# --- Neglected effects, sized at the example's thickness ---
# Not included: an error in subtracting Ru 3d3/2 from C 1s. An error of
# 5 % in the subtracted part shifts d by roughly 5 %.
def report(label, apparent):
    print(f"{label}: {apparent:.3f} nm ({100 * (apparent / d - 1):+.1f} %)")


def averaged_thickness(depths, cosines, weights):
    """Apparent thickness when signals are averaged before the ratio."""
    carbon = np.average(-np.expm1(-depths / (Lo * cosines)), weights=weights)
    metal = np.average(np.exp(-depths / (Ls * cosines)), weights=weights)
    return thickness(carbon / metal, Lo, Ls, c)


def escape_profile(albedo, cosine, cell, count):
    """Signal along the emission direction against source depth in total
    mean free paths, relative to an unscattered source at the surface,
    for isotropic emission and isotropic elastic scattering; a value
    at the surface is returned as well."""
    edges = cell * np.arange(count + 1)
    middle = 0.5 * (edges[1:] + edges[:-1])
    offset = edges[None, :] - middle[:, None]
    primitive = np.sign(offset) * (1 - expn(2, np.abs(offset)))
    kernel = 0.5 * albedo * np.diff(primitive, axis=1)
    profile = np.linalg.solve(np.eye(count) - kernel,
                              np.exp(-middle / cosine))
    surface_weights = np.diff(1 - expn(2, edges))
    return profile, 1 + 0.5 * albedo * np.sum(surface_weights * profile)


def surface_value(albedo, cosine):
    """Same surface value from the nonlinear H-function equation."""
    nodes, weights = np.polynomial.legendre.leggauss(64)
    mu, weights = 0.5 * (nodes + 1), 0.5 * weights
    H = np.ones_like(mu)
    for _ in range(200):
        integral = (weights * H / (mu[:, None] + mu)).sum(axis=1)
        H = 1 / (1 - 0.5 * albedo * mu * integral)
    return 1 / (1 - 0.5 * albedo * cosine
                * np.sum(weights * H / (cosine + mu)))


# Carbon has an elastic transport length of about 24 to 49 nm at these
# energies; the shorter value here deliberately overstates the shift.
transport = 15.0   # nm, strong-scattering case
film_share = []
for inelastic in (Lo, Ls):
    total = 1 / (1 / inelastic + 1 / transport)
    albedo = total / transport
    cell = d / total / 40
    profile, surface = escape_profile(albedo, c, cell, int(15 / cell))
    assert abs(surface - surface_value(albedo, c)) < 5e-4
    film_share.append(profile[:40].sum() / profile.sum())
r_elastic = film_share[0] / (1 - film_share[1])

print(f"elastic transport length (deliberately short): {transport:.0f} nm")
report("apparent d, elastic scattering",
       thickness(r_elastic, Lo, Ls, c))
report("apparent d, islands 2d on half the area",
       averaged_thickness(np.array([0, 2 * d]), c, [1, 1]))
report("apparent d, halves of 0.5d and 1.5d",
       averaged_thickness(np.array([0.5 * d, 1.5 * d]), c, [1, 1]))

cap, L_cap = 2.5, 1.5   # nm, rough ruthenium cap and length in it
cap_share = -np.expm1(-cap / (L_cap * c))
print(f"Ru cap, length in Ru (rough): {cap:.1f}, {L_cap:.1f} nm")
print(f"cap signal / bulk Ru signal: {cap_share:.3f}")
report("apparent d, bulk Ru reference",
       thickness(r / cap_share, Lo, Ls, c))

air_film = 0.3          # nm, rough air carbon on the bare reference
print(f"air carbon on reference (rough): {air_film:.1f} nm")
report("apparent d, air carbon on reference",
       thickness(r * np.exp(-air_film / (Ls * c)), Lo, Ls, c))

half_cone = 15.0        # degrees
tilt = np.radians(half_cone) * (np.arange(60) + 0.5) / 60
turn = 2 * np.pi * (np.arange(60) + 0.5) / 60
tilt, turn = np.meshgrid(tilt, turn)
cosines = (c * np.cos(tilt)
           + np.sin(np.radians(angle)) * np.sin(tilt) * np.cos(turn))
report(f"apparent d, acceptance half-angle {half_cone:.0f} deg",
       averaged_thickness(np.full_like(cosines, d), cosines, np.sin(tilt)))
report("d with both lengths 10 % longer",
       thickness(r, 1.1 * Lo, 1.1 * Ls, c))
print("checks complete")
```

It prints:

```
photon energy (rough): 1487 eV
C 1s, Ru 3p binding (rough): 285, 460 eV
C 1s, Ru 3p kinetic: 1202, 1027 eV
Lo, Ls in carbon (rough): 3.0, 2.7 nm
Ls if length scales as energy^0.75: 2.67 nm
emission angle: 30 deg, cosine 0.8660
R, R0, r = R/R0: 0.60, 0.50, 1.200
k = Lo/Ls: 1.1111;  ln(1+r): 0.7885
bracket for d: 1.8436 to 2.0485 nm
Newton iterate 0: 1.843625 nm
Newton iterate 1: 1.932120 nm
Newton iterate 2: 1.933497 nm
Newton iterate 3: 1.933498 nm
Newton iterate 4: 1.933498 nm
thickness d: 1.933 nm = 19.33 angstrom
reduced thickness x: 0.7442
carbon factor 1-exp(-d/(Lo c)): 0.5249
substrate factor exp(-d/(Ls c)): 0.4374
log formula with Lo: 2.048 nm, error +5.9 %
log formula with Ls: 1.844 nm, error -4.6 %
log formula with mean L: 1.946 nm, error +0.6 %
first-order corrected formula: 1.924 nm
relative change of d per relative change of R: 0.666
r=0.1: d=0.245 nm, log errors with Lo, Ls: +1.0, -9.1 %
r=10.0: d=5.664 nm, log errors with Lo, Ls: +10.0, -1.0 %
k=4/5, r=1: w = exp(x/5) = 1.167304
elastic transport length (deliberately short): 15 nm
apparent d, elastic scattering: 2.169 nm (+12.2 %)
apparent d, islands 2d on half the area: 1.247 nm (-35.5 %)
apparent d, halves of 0.5d and 1.5d: 1.748 nm (-9.6 %)
Ru cap, length in Ru (rough): 2.5, 1.5 nm
cap signal / bulk Ru signal: 0.854
apparent d, bulk Ru reference: 2.144 nm (+10.9 %)
air carbon on reference (rough): 0.3 nm
apparent d, air carbon on reference: 1.773 nm (-8.3 %)
apparent d, acceptance half-angle 15 deg: 1.974 nm (+2.1 %)
d with both lengths 10 % longer: 2.127 nm (+10.0 %)
checks complete
```
